# Ballistic electron wind force on a defect in a metal: verification in Python

```python
"""
Result under test: the electron wind force on a fixed spherical defect is
    F = -n e l sigma_tr E
n: electron density, e > 0: elementary charge (electron charge is -e),
l: total transport mean free path, E: electric field,
sigma_tr: transport cross-section at the Fermi wave number k_F.
Defect: Gaussian well V(r) = -V0 exp(-(r/a)^2), U = 2 m V / hbar^2.
Scattering is computed in angstrom; the worked example is in Gaussian units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import spherical_jn, spherical_yn, eval_legendre

# Constants in Gaussian units
hbar = sc.hbar * 1e7
mass = sc.m_e * 1e3
charge = sc.e * sc.c * 10
erg_per_ev = sc.e * 1e7
volt_per_statvolt = sc.c / 1e6
ang = 1e-8

# Chosen model parameters
density = 8e22              # cm^-3
depth_ev = 8.0
width = 1.0                 # angstrom
mean_free_path = 100.0      # angstrom
current_amp = 1e6           # A/cm^2
displacement = 3.0          # angstrom

n_ang = density * ang**3
kf = (3 * np.pi**2 * n_ang)**(1 / 3)
half_h2m = hbar**2 / (2 * mass) / erg_per_ev / ang**2   # eV angstrom^2
u0 = depth_ev / half_h2m
LMAX = 10
ells = np.arange(LMAX + 1)
r_start, r_end = 0.02, 6.0
x_r, w_r = np.polynomial.legendre.leggauss(200)
radii = r_start + (r_end - r_start) * (x_r + 1) / 2
w_r = w_r * (r_end - r_start) / 2


def radial_waves(k):
    """Phase shifts and waves u_l -> sin(kr - l pi/2 + delta_l)/k."""
    def rhs(r, y):
        u, du = y[:LMAX + 1], y[LMAX + 1:]
        pot = -u0 * np.exp(-(r / width)**2)
        return np.concatenate(
            (du, (ells * (ells + 1) / r**2 + pot - k**2) * u))
    c = (-u0 - k**2) / (2 * (2 * ells + 3))
    slope = (ells + 1) / r_start + 2 * c * r_start / (1 + c * r_start**2)
    start = np.concatenate((np.ones(LMAX + 1), slope))
    sol = solve_ivp(rhs, (r_start, r_end), start, method="DOP853",
                    t_eval=np.append(radii, r_end), rtol=1e-10, atol=1e-12)
    assert sol.success
    u, du = sol.y[:LMAX + 1, -1], sol.y[LMAX + 1:, -1]
    z = k * r_end
    j, y = spherical_jn(ells, z), spherical_yn(ells, z)
    s, c = r_end * j, -r_end * y
    ds = j + z * spherical_jn(ells, z, derivative=True)
    dc = -y - z * spherical_yn(ells, z, derivative=True)
    wronskian = s * dc - ds * c
    cos_part = (u * dc - du * c) / wronskian
    sin_part = (s * du - ds * u) / wronskian
    amplitude = np.hypot(cos_part, sin_part)
    delta = np.arctan2(sin_part, cos_part)
    return delta, sol.y[:LMAX + 1, :-1] / amplitude[:, None]


def sigma_from_phases(k, delta):
    steps = np.sin(delta[:-1] - delta[1:])**2
    return 4 * np.pi / k**2 * np.sum((ells[:-1] + 1) * steps)


delta, waves = radial_waves(kf)
sigma_tr = sigma_from_phases(kf, delta)


def diff_cross_section(cosine):
    amp = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
              * eval_legendre(l, cosine) for l in ells) / kf
    return np.abs(amp)**2


mu, w_mu = np.polynomial.legendre.leggauss(40)
dcs = diff_cross_section(mu)
sigma_total = 2 * np.pi * np.sum(w_mu * dcs)
sigma_angle = 2 * np.pi * np.sum(w_mu * (1 - mu) * dcs)
assert abs(sigma_angle / sigma_tr - 1) < 1e-7

# Radial identity, one pair of neighbouring partial waves at a time
u_slope = 2 * u0 * radii / width**2 * np.exp(-(radii / width)**2)
radial_integrals = np.array([np.sum(w_r * u_slope * waves[l] * waves[l + 1])
                             for l in range(LMAX)])
radial_sines = np.sin(delta[:-1] - delta[1:])
assert np.max(np.abs(radial_integrals - radial_sines)) < 1e-6

# Force from the spatial density of the scattering state
psi = sum((2 * l + 1) * 1j**l * np.exp(1j * delta[l])
          * (waves[l] / radii)[:, None] * eval_legendre(l, mu)[None, :]
          for l in ells)
density_moment = np.abs(psi)**2 @ (w_mu * mu)
force_space = 2 * np.pi * np.sum(w_r * radii**2 * u_slope * density_moment)
force_space *= half_h2m
force_flux = 2 * half_h2m * kf**2 * sigma_angle
assert abs(force_space / force_flux - 1) < 1e-5

# Collision kernel between polar angles, summed over azimuth
azimuth = 2 * np.pi * np.arange(64) / 64
sine = np.sqrt(1 - mu**2)
cos_scatter = (mu[:, None, None] * mu[None, :, None]
               + sine[:, None, None] * sine[None, :, None] * np.cos(azimuth))
kernel = diff_cross_section(cos_scatter).sum(axis=2) * 2 * np.pi / 64
mu_loss = mu[:, None] - mu[None, :]
weights = w_mu[:, None] * w_mu[None, :]

# Pauli blocking leaves the momentum transfer unchanged
occupation = 0.5 + 0.3 * mu + 0.1 * mu**2
blocking = occupation[:, None] * (1 - occupation[None, :])
transfer_blocked = np.sum(weights * kernel * mu_loss * blocking)
transfer_free = np.sum(weights * kernel * mu_loss * occupation[:, None])
assert abs(transfer_blocked / transfer_free - 1) < 1e-9


def boltzmann_response(defect_density, background_rate):
    """Return F/(eE) per defect and hbar j/(e^2 E), from collision sums."""
    rate = defect_density * kernel + background_rate / 2
    matrix = np.diag(rate @ w_mu) - rate * w_mu[None, :]
    matrix = np.vstack((matrix, w_mu))
    shift = np.linalg.lstsq(matrix, np.append(mu, 0.0), rcond=None)[0]
    transfer = np.sum(weights * kernel * mu_loss * shift[:, None])
    force = -kf**3 / (2 * np.pi**2) * transfer
    current = kf**2 / (2 * np.pi**2) * np.sum(w_mu * mu * shift)
    return force, current


defect_density = 0.01 * n_ang
boltzmann_rows = []
for background_rate in (0.0, 1 / 400, 1 / 100):
    force, current = boltzmann_response(defect_density, background_rate)
    path = 1 / (background_rate + defect_density * sigma_tr)
    assert abs(force / (-n_ang * path * sigma_tr) - 1) < 1e-6
    assert abs(current / (n_ang * path / kf) - 1) < 1e-6
    assert abs(force / current / (-kf * sigma_tr) - 1) < 1e-6
    if background_rate == 0.0:
        balance = defect_density * force / n_ang
        assert abs(balance + 1) < 1e-6
    boltzmann_rows.append((background_rate, path, force, -force / current / kf))

# Whole Fermi sea accelerated since the last collision, not linearized.
# Free times are exponentially distributed; kick = e E tau / hbar.
low, high = 0.02 * kf, 1.05 * kf
nodes = np.cos(np.pi * (np.arange(24) + 0.5) / 24)
k_nodes = low + (high - low) * (nodes + 1) / 2
sigma_nodes = [sigma_from_phases(k, radial_waves(k)[0]) for k in k_nodes]
sigma_fit = np.polynomial.Chebyshev.fit(k_nodes, sigma_nodes, 23,
                                        domain=[low, high])
kick = 1e-3 * kf
x_p, w_p = np.polynomial.legendre.leggauss(60)
p = kf * (x_p + 1) / 2
w_p = w_p * kf / 2
times, w_times = np.polynomial.laguerre.laggauss(6)
sea_sum = 0.0
for s, w_s in zip(times, w_times):
    kz = p[:, None] * mu[None, :] - kick * s
    k_abs = np.sqrt(kz**2 + (p[:, None] * sine[None, :])**2)
    integrand = k_abs * kz * sigma_fit(k_abs)
    sea_sum += w_s * np.sum((w_p * p**2)[:, None] * w_mu * integrand)
sea_sum /= 2 * np.pi**2
sea_ratio = sea_sum / (-n_ang * kick * kf * sigma_tr)
assert abs(sea_ratio - 1) < 1e-3   # tolerance covers numerical error and the second-order term

# Worked example in Gaussian units
kf_cgs = kf / ang
vf = hbar * kf_cgs / mass
fermi_ev = half_h2m * kf**2
path_cgs = mean_free_path * ang
sigma_cgs = sigma_tr * ang**2
tau = path_cgs / vf
current_cgs = current_amp * sc.c * 10
field = mass * vf * current_cgs / (density * charge**2 * path_cgs)
field_volt = field * volt_per_statvolt
resistivity = field_volt / current_amp * 1e6
wind_valence = -density * path_cgs * sigma_cgs
wind_force = wind_valence * charge * field
drift_speed = charge * field * tau / mass
work_ev = abs(wind_force) * displacement * ang / erg_per_ev

print(f"electron density n = {density:.3e} cm^-3")
print(f"well depth V0 = {depth_ev:.2f} eV")
print(f"well length a = {width:.2f} angstrom")
print(f"Fermi wave number k_F = {kf:.4f} angstrom^-1")
print(f"Fermi energy = {fermi_ev:.3f} eV")
print(f"Fermi speed v_F = {vf:.4e} cm/s")
for l in range(5):
    print(f"phase shift delta_{l} = {delta[l]:.5f} rad")
print(f"total cross-section = {sigma_total:.4f} angstrom^2")
print(f"sigma_tr from phase shifts = {sigma_tr:.6f} angstrom^2")
print(f"sigma_tr from angular integral = {sigma_angle:.6f} angstrom^2")
for l in range(2):
    print(f"radial integral l={l},{l+1}: {radial_integrals[l]:.6f}; "
          f"sine: {radial_sines[l]:.6f} (no unit)")
print(f"force/density, spatial integral = {force_space:.5f} eV angstrom^2")
print(f"force/density, momentum flux = {force_flux:.5f} eV angstrom^2")
print(f"Pauli test, with blocking = {transfer_blocked:.6f} angstrom^2")
print(f"Pauli test, without blocking = {transfer_free:.6f} angstrom^2")
print(f"Boltzmann test defect density = {defect_density:.3e} angstrom^-3")
for rate, path, force, sigma_eff in boltzmann_rows:
    print(f"background 1/l_b = {rate:.4f} angstrom^-1:")
    print(f"  total mean free path l = {path:.2f} angstrom")
    print(f"  F/(eE) from collision sums = {force:.4f} (no unit)")
    print(f"  e|F|/(j hbar k_F) = {sigma_eff:.6f} angstrom^2")
print(f"defects only: n_d F/(n e E) = {balance:.6f} (no unit)")
print(f"Fermi-sea test: kick/k_F = {kick / kf:.1e} (no unit)")
print(f"Fermi-sea force / formula = {sea_ratio:.6f} (no unit)")
print(f"example mean free path l = {mean_free_path:.1f} angstrom")
print(f"relaxation time tau = {tau:.4e} s")
print(f"current density j = {current_amp:.2e} A/cm^2")
print(f"resistivity = {resistivity:.3f} microohm cm")
print(f"field E = {field:.4e} statV/cm")
print(f"field E converted = {field_volt:.4f} V/cm")
print(f"drift speed = {drift_speed:.3f} cm/s")
print(f"drift speed / v_F = {drift_speed / vf:.3e} (no unit)")
print(f"wind valence Z_w = {wind_valence:.3f} (no unit)")
print(f"wind force F_w = {wind_force:.4e} dyn")
print(f"wind force converted = {wind_force * 1e-5:.4e} N")
print(f"displacement = {displacement:.1f} angstrom")
print(f"work of wind over displacement = {work_ev:.3e} eV")
print("verified")
```

Running it gives:

```
electron density n = 8.000e+22 cm^-3
well depth V0 = 8.00 eV
well length a = 1.00 angstrom
Fermi wave number k_F = 1.3330 angstrom^-1
Fermi energy = 6.770 eV
Fermi speed v_F = 1.5432e+08 cm/s
phase shift delta_0 = 0.60226 rad
phase shift delta_1 = 0.19594 rad
phase shift delta_2 = 0.03078 rad
phase shift delta_3 = 0.00366 rad
phase shift delta_4 = 0.00035 rad
total cross-section = 3.1079 angstrom^2
sigma_tr from phase shifts = 1.502910 angstrom^2
sigma_tr from angular integral = 1.502910 angstrom^2
radial integral l=0,1: 0.395230; sine: 0.395230 (no unit)
radial integral l=1,2: 0.164411; sine: 0.164411 (no unit)
force/density, spatial integral = 20.34979 eV angstrom^2
force/density, momentum flux = 20.34979 eV angstrom^2
Pauli test, with blocking = 0.300582 angstrom^2
Pauli test, without blocking = 0.300582 angstrom^2
Boltzmann test defect density = 8.000e-04 angstrom^-3
background 1/l_b = 0.0000 angstrom^-1:
  total mean free path l = 831.72 angstrom
  F/(eE) from collision sums = -100.0000 (no unit)
  e|F|/(j hbar k_F) = 1.502910 angstrom^2
background 1/l_b = 0.0025 angstrom^-1:
  total mean free path l = 270.10 angstrom
  F/(eE) from collision sums = -32.4749 (no unit)
  e|F|/(j hbar k_F) = 1.502910 angstrom^2
background 1/l_b = 0.0100 angstrom^-1:
  total mean free path l = 89.27 angstrom
  F/(eE) from collision sums = -10.7328 (no unit)
  e|F|/(j hbar k_F) = 1.502910 angstrom^2
defects only: n_d F/(n e E) = -1.000000 (no unit)
Fermi-sea test: kick/k_F = 1.0e-03 (no unit)
Fermi-sea force / formula = 0.999996 (no unit)
example mean free path l = 100.0 angstrom
relaxation time tau = 6.4800e-15 s
current density j = 1.00e+06 A/cm^2
resistivity = 6.845 microohm cm
field E = 2.2834e-02 statV/cm
field E converted = 6.8455 V/cm
drift speed = 78.019 cm/s
drift speed / v_F = 5.056e-07 (no unit)
wind valence Z_w = -12.023 (no unit)
wind force F_w = -1.3187e-10 dyn
wind force converted = -1.3187e-15 N
displacement = 3.0 angstrom
work of wind over displacement = 2.469e-06 eV
verified
```
